# Kalman tracking of film growth and the diagnosis of its innovations: a numerical check

```python
# RESULT UNDER TEST
# A Kalman filter for film thickness d and growth per cycle g has independent
# innovations e with variances S. An extra apparent thickness b shifts their mean
# to L b, with detectability b^T Sigma^-1 b. Straight-line b is nearly invisible.
# Ellipsometry gives Psi and Delta, hence thickness z and a normal residual u.
# R: variance of z; q: variance of the random GPC step; P0: initial covariance.
# Optical convention: exp(+i omega t), N=n-ik, rho=rp/rs=tan(Psi)exp(i Delta).
# Units: nm, degree, K, cycle. Material inputs are rough typical values.
import numpy as np
from scipy.linalg import solve_discrete_are
from scipy.stats import norm

WAVELENGTH, ANGLE = 632.8, 70.0
N_FILM, N_SUB, N_OXIDE = 1.65, 3.9 - 0.2j, 1.8
SIG_PSI, SIG_DELTA = 0.02, 0.05
N_CYCLES, GPC, SIG_STEP = 150, 0.1, 0.0003
PRIOR_D, PRIOR_G = 2.0, 0.2
TAU, WINDOW, LIMIT, RUNS = 8.0, 12, 4.0, 1000
ONSET, WARMING = 60, 0.2
DN_DT, DK_DT = 4e-4, 1.5e-4
cycles = np.arange(N_CYCLES + 1)
plan = GPC * cycles
rng = np.random.default_rng(7)


def to_angles(rho):
    return np.degrees(np.arctan(np.abs(rho))), np.degrees(np.angle(rho)) % 360


def film_model(d):
    """Airy formula: Psi, Delta and their thickness slopes in degree/nm."""
    sine, c0 = np.sin(np.radians(ANGLE)), np.cos(np.radians(ANGLE))
    c1 = np.sqrt(1 - (sine / N_FILM) ** 2)
    c2 = np.sqrt(1 - (sine / N_SUB) ** 2)
    rate = -4j * np.pi * N_FILM * c1 / WAVELENGTH
    phase = np.exp(rate * d)
    top_p = (N_FILM * c0 - c1) / (N_FILM * c0 + c1)
    low_p = (N_SUB * c1 - N_FILM * c2) / (N_SUB * c1 + N_FILM * c2)
    top_s = (c0 - N_FILM * c1) / (c0 + N_FILM * c1)
    low_s = (N_FILM * c1 - N_SUB * c2) / (N_FILM * c1 + N_SUB * c2)
    refl, log_slope = [], []
    for top, low in ((top_p, low_p), (top_s, low_s)):
        den = 1 + top * low * phase
        r = (top + low * phase) / den
        refl.append(r)
        log_slope.append(low * (1 - top**2) * rate * phase / den**2 / r)
    psi, delta = to_angles(refl[0] / refl[1])
    slope = log_slope[0] - log_slope[1]
    psi_slope = np.degrees(0.5 * np.sin(2 * np.radians(psi)) * slope.real)
    return psi, delta, psi_slope, np.degrees(slope.imag)


def layer_matrix(layers, substrate=N_SUB, angle=ANGLE):
    """Independent optics: admittance matrices, layers listed from the top."""
    sine, c0 = np.sin(np.radians(angle)), np.cos(np.radians(angle))
    refl = []
    for pol in ("p", "s"):
        def admittance(index):
            c = np.sqrt(1 - (sine / index) ** 2 + 0j)
            return (index / c if pol == "p" else index * c), c
        electric, magnetic = 1.0 + 0j, admittance(substrate)[0]
        for index, thick in reversed(layers):
            eta, c = admittance(index)
            ph = 2 * np.pi * index * c * thick / WAVELENGTH
            electric, magnetic = (
                np.cos(ph) * electric + 1j * np.sin(ph) / eta * magnetic,
                1j * eta * np.sin(ph) * electric + np.cos(ph) * magnetic)
        eta0 = 1 / c0 if pol == "p" else c0
        refl.append((eta0 * electric - magnetic) / (eta0 * electric + magnetic))
    return to_angles(-refl[0] / refl[1])


def invert(psi, delta, start):
    """Weighted least-squares thickness and normalized normal residual."""
    z = np.array(np.broadcast_to(start, np.shape(psi)), dtype=float)
    for iteration in range(8):
        p, d, dp, dd = film_model(z)
        rp = (psi - p) / SIG_PSI
        rd = ((delta - d + 180) % 360 - 180) / SIG_DELTA
        tp, td = dp / SIG_PSI, dd / SIG_DELTA
        if iteration < 7:
            z += (tp * rp + td * rd) / (tp**2 + td**2)
    return z, np.sign(td) * (td * rp - tp * rd) / np.hypot(tp, td)


# Optical model and its slopes against the matrix calculation
psi_plan, delta_plan, psi_slope, delta_slope = film_model(plan)
assert np.allclose(layer_matrix([(N_FILM, plan)]), (psi_plan, delta_plan), atol=1e-9)
h = 1e-4
upper = np.array(layer_matrix([(N_FILM, plan + h)]))
lower = np.array(layer_matrix([(N_FILM, plan - h)]))
assert np.allclose((upper - lower) / (2 * h), (psi_slope, delta_slope), atol=1e-5)
R = 1 / ((psi_slope / SIG_PSI) ** 2 + (delta_slope / SIG_DELTA) ** 2)

# Kalman covariance recursion
F = np.array([[1.0, 1.0], [0.0, 1.0]])
Q = np.diag([0.0, SIG_STEP**2])
P0 = np.diag([PRIOR_D**2, PRIOR_G**2])
P, S, gains = P0.copy(), [], []
for variance in R:
    S.append(P[0, 0] + variance)
    gain = P[:, 0] / S[-1]
    gains.append(gain)
    P_post = P - np.outer(gain, gain) * S[-1]
    P = F @ P_post @ F.T + Q
S, gains = np.array(S), np.array(gains)


def run_filter(z, prior_gpc=0.0):
    z = np.atleast_2d(z)
    d, g = np.zeros(len(z)), np.full(len(z), prior_gpc)
    innovation, d_hat, g_hat = (np.empty_like(z, dtype=float) for _ in range(3))
    for k in range(z.shape[1]):
        e = z[:, k] - d
        d, g = d + gains[k, 0] * e, g + gains[k, 1] * e
        innovation[:, k], d_hat[:, k], g_hat[:, k] = e, d, g
        d = d + g
    return innovation, d_hat, g_hat


# Dense Gaussian model, built without the recursion
L = run_filter(np.eye(N_CYCLES + 1))[0].T
A = np.column_stack((np.ones(N_CYCLES + 1), cycles))
steps = np.maximum(cycles[:, None] - 1 - np.arange(N_CYCLES)[None, :], 0)
V = SIG_STEP**2 * steps @ steps.T + np.diag(R)
Sigma = A @ P0 @ A.T + V
white = L @ Sigma @ L.T / np.sqrt(np.outer(S, S))
white_error = np.max(np.abs(white - np.eye(N_CYCLES + 1)))
assert white_error < 1e-6
cross = PRIOR_G**2 * cycles + SIG_STEP**2 * steps.sum(axis=1)
trial = plan + 0.03 * np.sin(cycles)
assert np.isclose(cross @ np.linalg.solve(Sigma, trial),
                  run_filter(trial)[2][0, -1], atol=1e-7)
dense_var = PRIOR_G**2 + N_CYCLES * SIG_STEP**2 - cross @ np.linalg.solve(Sigma, cross)
assert np.isclose(dense_var, P_post[1, 1], rtol=1e-4)


def detectability(b):
    return np.sum((L @ b) ** 2 / S)


# Nucleation delay and the blind straight line
offset = GPC / np.expm1(1 / TAU)
growth = GPC * (1 - np.exp(-cycles[1:] / TAU))
b_nuc = np.r_[0, np.cumsum(growth)] - plan
assert np.allclose(b_nuc, -offset * (1 - np.exp(-cycles / TAU)), atol=1e-12)
lam_nuc = detectability(b_nuc)
assert np.isclose(lam_nuc, b_nuc @ np.linalg.solve(Sigma, b_nuc), rtol=1e-6)
false_rate = 0.002
alpha = np.array([0.0, false_rate])
lam_line = detectability(A @ alpha)
W_line = np.linalg.inv(A.T @ np.linalg.solve(V, A))
assert np.isclose(lam_line, alpha @ np.linalg.solve(P0 + W_line, alpha), rtol=1e-4)
assert lam_line <= alpha @ np.linalg.solve(P0, alpha) * (1 + 1e-6)
line_bias = run_filter(A @ alpha)[2][0, -1]
assert np.isclose(line_bias, false_rate, rtol=0.01)

# Steady filter: closed form against the Riccati equation
R_mid = R[N_CYCLES // 2]
ratio = SIG_STEP / np.sqrt(R_mid)
U = (ratio + np.sqrt(ratio**2 + 16)) / 2
radius = (U - np.sqrt(U**2 - 4)) / 2
K_steady = np.array([1 - radius**2, (1 - radius**2) ** 2 / (1 + radius**2)])
H = np.array([[1.0, 0.0]])
P_steady = solve_discrete_are(F.T, H.T, Q, np.array([[R_mid]]))
S_steady = P_steady[0, 0] + R_mid
assert np.allclose(P_steady[:, 0] / S_steady, K_steady, rtol=1e-5)
poles = np.linalg.eigvals(F @ (np.eye(2) - np.outer(K_steady, H[0])))
assert np.allclose(np.abs(poles), radius, rtol=1e-7)
acceleration, state = 1e-4, np.zeros(2)
for k in range(600):
    lag = acceleration * k**2 / 2 - state[0]
    state = F @ (state + K_steady * lag)
assert np.isclose(lag, acceleration / K_steady[1], rtol=1e-6)


def window_stat(a):
    total = np.cumsum(a[..., 2:], axis=-1)
    out = total.copy()
    out[..., WINDOW:] -= total[..., :-WINDOW]
    return out / np.sqrt(np.minimum(np.arange(1, N_CYCLES), WINDOW))


def simulate(b, substrate=N_SUB):
    w = SIG_STEP * rng.standard_normal((RUNS, N_CYCLES))
    d = plan + b + w @ steps.T
    psi, delta = layer_matrix([(N_FILM, d)], substrate)
    psi = psi + SIG_PSI * rng.standard_normal(d.shape)
    delta = delta + SIG_DELTA * rng.standard_normal(d.shape)
    z, u = invert(psi, delta, plan)
    e, d_hat, g_hat = run_filter(z, GPC)
    return dict(d=d, z=z, u=u, e=e, d_hat=d_hat, g_hat=g_hat,
                g_end=GPC + w.sum(axis=1), Z=window_stat(e / np.sqrt(S)),
                Zu=window_stat(u))


def alarms(statistic):
    hit = np.abs(statistic) > LIMIT
    found = hit.any(axis=1)
    first = np.argmax(hit, axis=1)[found] + 2
    return found.mean(), (np.median(first) if found.any() else np.nan)


def lag_correlation(e):
    a = (e / np.sqrt(S))[:, 2:]
    return np.mean(a[:, 1:] * a[:, :-1]) / np.mean(a**2)


# Nominal growth through raw angles, inversion and filter
nominal = simulate(0.0)
nis = np.mean(nominal["e"][:, 2:] ** 2 / S[2:])
corr_nom = lag_correlation(nominal["e"])
cross_corr = np.corrcoef((nominal["e"] / np.sqrt(S))[:, 2:].ravel(),
                         nominal["u"][:, 2:].ravel())[0, 1]
assert abs(nis - 1) < 0.02 and abs(corr_nom) < 0.015 and abs(cross_corr) < 0.015
assert abs(np.std(nominal["u"]) - 1) < 0.02
gpc_rms = np.sqrt(np.mean((nominal["g_hat"][:, -1] - nominal["g_end"]) ** 2))
gpc_sd = np.sqrt(P_post[1, 1])
assert abs(gpc_rms / gpc_sd - 1) < 0.1
bound = 2 * (N_CYCLES - 1) * 2 * norm.sf(LIMIT)
false_alarm = np.mean((np.abs(nominal["Z"]) > LIMIT).any(axis=1)
                      | (np.abs(nominal["Zu"]) > LIMIT).any(axis=1))
assert false_alarm <= bound + 3 * np.sqrt(bound / RUNS)

# Nucleation delay
nucleation = simulate(b_nuc)
mean_nuc = L @ b_nuc
mean_error = (nucleation["e"].mean(axis=0) - mean_nuc) / np.sqrt(S / RUNS)
assert np.max(np.abs(mean_error[2:])) < 5
matched = nucleation["e"] @ (mean_nuc / S) / np.sqrt(lam_nuc)
assert abs(matched.mean() - np.sqrt(lam_nuc)) < 0.2
assert abs(matched.std() - 1) < 0.1
nuc_rate, nuc_cycle = alarms(nucleation["Z"])
nuc_u_rate, _ = alarms(nucleation["Zu"])
assert nuc_rate > 0.99 and nuc_u_rate < 0.05

# Oxide loss that imitates nucleation
apparent = invert(*layer_matrix([(N_OXIDE, np.array([offset]))]), offset)[0][0]
oxide_start = offset**2 / apparent
oxide = oxide_start * np.exp(-cycles / TAU)
z_ox, u_ox = invert(*layer_matrix([(N_FILM, plan), (N_OXIDE, oxide)]), plan)
lam_difference = detectability(b_nuc - (z_ox - plan))
assert lam_difference < 0.01 * lam_nuc and np.max(np.abs(u_ox)) < 1

# Substrate warming changes the optical constants
heating = WARMING * np.maximum(cycles - ONSET, 0)
warm_sub = N_SUB + (DN_DT - 1j * DK_DT) * heating
z_warm, u_warm = invert(*layer_matrix([(N_FILM, plan)], warm_sub), plan)
warm_bias = run_filter(z_warm - plan)[2][0, -1]
warm = simulate(0.0, warm_sub)
warm_rate, _ = alarms(warm["Z"])
warm_u_rate, warm_u_cycle = alarms(warm["Zu"])
assert warm_u_rate > 0.95 and warm_rate < 0.5 * warm_u_rate

# Sizes of neglected effects
z_index, u_index = invert(*layer_matrix([(N_FILM + 0.02, plan)]), plan)
z_angle, u_angle = invert(*layer_matrix([(N_FILM, plan)], angle=ANGLE + 0.01), plan)
eps = N_FILM**2
half = 0.5 * (eps + 1)
eps_mix = (half + np.sqrt(half**2 + 8 * eps)) / 4
assert abs((eps - eps_mix) / (eps + 2 * eps_mix)
           + (1 - eps_mix) / (1 + 2 * eps_mix)) < 1e-12
porous = invert(*layer_matrix([(np.sqrt(eps_mix), np.array([1.0]))]), 0.5)[0][0]
noise_corr = 0.3
extra = np.sqrt(np.outer(R, R)) * noise_corr ** np.abs(cycles[:, None] - cycles)
cov_corr = L @ (Sigma - np.diag(R) + extra) @ L.T / np.sqrt(np.outer(S, S))
sd_window = np.sqrt(cov_corr[-WINDOW:, -WINDOW:].sum() / WINDOW)
dose_sd = 0.02 * GPC
P_dose = solve_discrete_are(F.T, H.T, Q + np.diag([dose_sd**2, 0]), np.array([[R_mid]]))
dose_ratio = (P_dose[0, 0] + R_mid) / S_steady

print(f"Light {WAVELENGTH} nm, incidence {ANGLE} degree")
print(f"Rough indices: film {N_FILM}, GaAs {N_SUB}, oxide {N_OXIDE}")
print(f"Noise: Psi {SIG_PSI}, Delta {SIG_DELTA} degree")
print(f"Cycles {N_CYCLES}, nominal GPC {GPC} nm/cycle")
print(f"GPC random step {SIG_STEP} nm/cycle")
print(f"Prior sd: thickness {PRIOR_D} nm, GPC {PRIOR_G} nm/cycle")
print(f"Nucleation length {TAU} cycles; window {WINDOW}; limit {LIMIT}; runs {RUNS}")
for k in (0, 75, 150):
    print(f"k={k}: Psi {psi_plan[k]:.3f}, Delta {delta_plan[k]:.3f} degree, "
          f"slopes {psi_slope[k]:.4f}, {delta_slope[k]:.4f} degree/nm, "
          f"thickness noise {np.sqrt(R[k]):.5f} nm")
print(f"Largest whitening error {white_error:.1e}")
print(f"Steady (R at k=75): s {ratio:.5f}, U {U:.6f}, r {radius:.5f}")
print(f"Steady gains Kd {K_steady[0]:.5f}, Kg {K_steady[1]:.5f} per cycle")
print(f"Memory {-1 / np.log(radius):.2f} cycles; innovation sd {np.sqrt(S_steady):.5f} nm")
print(f"Acceleration {acceleration:.1e} nm/cycle^2 gives lag {lag:.5f} nm")
print(f"Final GPC sd: filter {gpc_sd:.5f}, simulated rms {gpc_rms:.5f} nm/cycle")
print(f"Nominal mean e^2/S {nis:.4f}; lag-1 correlation {corr_nom:.4f}")
print(f"Correlation of e and u {cross_corr:.4f}")
print(f"False alarms per run {false_alarm:.4f}; union bound {bound:.4f}")
print(f"False line {false_rate} nm/cycle: lambda {lam_line:.2e}, GPC bias {line_bias:.6f} nm/cycle")
print(f"Nucleation final thickness deficit {-b_nuc[-1]:.4f} nm")
peak = 2 + np.argmax(np.abs(mean_nuc[2:]))
print(f"Nucleation mean innovation peak (k>=2) {mean_nuc[peak]:.4f} nm at k={peak}")
print(f"Nucleation sqrt(lambda) {np.sqrt(lam_nuc):.2f}; matched mean {matched.mean():.2f}, sd {matched.std():.3f}")
print(f"Nucleation lag-1 correlation {lag_correlation(nucleation['e']):.3f}")
print(f"Nucleation alarms: thickness {nuc_rate:.3f}, median k={nuc_cycle:.0f}; normal {nuc_u_rate:.3f}")
print("One nucleation run: k, true d, z, filtered d (nm), GPC (nm/cycle), Z")
for k in (5, 10, 20, 40, 150):
    row = [nucleation[name][0, k] for name in ("d", "z", "d_hat", "g_hat")]
    print(f"  {k:3d} {row[0]:.4f} {row[1]:.4f} {row[2]:.4f} {row[3]:.5f} {nucleation['Z'][0, k - 2]:.2f}")
print(f"Look-alike oxide: initial thickness {oxide_start:.4f} nm")
print(f"Nucleation versus oxide: sqrt(lambda) {np.sqrt(lam_difference):.3f}; largest u {np.max(np.abs(u_ox)):.3f}")
print(f"Warming {WARMING} K/cycle after k={ONSET}, total {heating[-1]:.1f} K")
print(f"Rough thermal slopes: n {DN_DT:.1e}, k {DK_DT:.1e} per K")
print(f"Warming at end: false thickness {z_warm[-1] - plan[-1]:.4f} nm, mean u {u_warm[-1]:.3f}")
print(f"Warming final GPC bias {warm_bias:.6f} nm/cycle")
print(f"Warming alarms: thickness {warm_rate:.3f}; normal {warm_u_rate:.3f}, median k={warm_u_cycle:.0f}")
print(f"Film index +0.02: thickness error {100 * (z_index[-1] / plan[-1] - 1):.3f} %, final u {u_index[-1]:.3f}")
print(f"Angle +0.01 degree: bare thickness {z_angle[0]:.5f} nm, bare u {u_angle[0]:.3f}")
print(f"Porous 1 nm layer, 0.5 nm solid: apparent {porous:.4f} nm")
print(f"Noise correlation {noise_corr}: final window sd {sd_window:.3f}")
print(f"Dose noise {dose_sd:.4f} nm/cycle: innovation variance ratio {dose_ratio:.4f}")
print(f"Window Delta drift faking 1% GPC at k=75: {0.01 * GPC * abs(delta_slope[75]):.5f} degree/cycle")
print("finished without a failed check")
```

It prints:

```
Light 632.8 nm, incidence 70.0 degree
Rough indices: film 1.65, GaAs (3.9-0.2j), oxide 1.8
Noise: Psi 0.02, Delta 0.05 degree
Cycles 150, nominal GPC 0.1 nm/cycle
GPC random step 0.0003 nm/cycle
Prior sd: thickness 2.0 nm, GPC 0.2 nm/cycle
Nucleation length 8.0 cycles; window 12; limit 4.0; runs 1000
k=0: Psi 10.851, Delta 172.139 degree, slopes 0.0500, -3.1947 degree/nm, thickness noise 0.01564 nm
k=75: Psi 11.775, Delta 149.512 degree, slopes 0.1894, -2.7756 degree/nm, thickness noise 0.01776 nm
k=150: Psi 13.562, Delta 130.902 degree, slopes 0.2785, -2.1905 degree/nm, thickness noise 0.02175 nm
Largest whitening error 5.8e-10
Steady (R at k=75): s 0.01689, U 2.008465, r 0.91213
Steady gains Kd 0.16802, Kg 0.01541 per cycle
Memory 10.87 cycles; innovation sd 0.01947 nm
Acceleration 1.0e-04 nm/cycle^2 gives lag 0.00649 nm
Final GPC sd: filter 0.00104, simulated rms 0.00107 nm/cycle
Nominal mean e^2/S 0.9983; lag-1 correlation -0.0015
Correlation of e and u 0.0009
False alarms per run 0.0070; union bound 0.0189
False line 0.002 nm/cycle: lambda 1.00e-04, GPC bias 0.002000 nm/cycle
Nucleation final thickness deficit 0.7510 nm
Nucleation mean innovation peak (k>=2) 0.1066 nm at k=21
Nucleation sqrt(lambda) 26.79; matched mean 26.77, sd 1.017
Nucleation lag-1 correlation 0.835
Nucleation alarms: thickness 1.000, median k=9; normal 0.005
One nucleation run: k, true d, z, filtered d (nm), GPC (nm/cycle), Z
    5 0.1509 0.1704 0.1399 0.02818 0.65
   10 0.4617 0.4932 0.4218 0.04684 5.26
   20 1.3003 1.2835 1.2158 0.07030 16.53
   40 3.2059 3.1972 3.1893 0.09641 12.02
  150 13.5860 13.6045 13.5957 0.09239 -0.15
Look-alike oxide: initial thickness 0.7162 nm
Nucleation versus oxide: sqrt(lambda) 0.376; largest u 0.141
Warming 0.2 K/cycle after k=60, total 18.0 K
Rough thermal slopes: n 4.0e-04, k 1.5e-04 per K
Warming at end: false thickness -0.0068 nm, mean u 2.832
Warming final GPC bias -0.000115 nm/cycle
Warming alarms: thickness 0.005; normal 1.000, median k=99
Film index +0.02: thickness error 1.016 %, final u -1.481
Angle +0.01 degree: bare thickness 0.00358 nm, bare u -0.814
Porous 1 nm layer, 0.5 nm solid: apparent 0.7140 nm
Noise correlation 0.3: final window sd 1.173
Dose noise 0.0020 nm/cycle: innovation variance ratio 1.0322
Window Delta drift faking 1% GPC at k=75: 0.00278 degree/cycle
finished without a failed check
```
